# Power Growth in Coupled Gain-Loss Waveguides at the Exceptional Point

## Question

Two identical, parallel, single-mode waveguides exchange light through their evanescent fields. One is pumped and amplifies; the other absorbs equally strongly. Fields vary as \(\exp(i\beta z-i\omega t)\), and the common factor \(\exp(i\beta z)\) is removed. The remaining amplitudes, \(a\) in the amplifying guide and \(b\) in the absorbing guide, are normalised so that \(|a|^2\) and \(|b|^2\) are the guided powers. They obey

\[
\frac{da}{dz}=g\,a+i\kappa b,\qquad \frac{db}{dz}=i\kappa a-g\,b ,\qquad g,\kappa>0. \tag{1}
\]

Here \(g\) is the net amplitude gain. Coupling is weak, gain and loss are linear, and reflections and noise are neglected. The total power is \(P=|a|^2+|b|^2\).

**(a)** For \(g=0\), explain why the coupling coefficients may be taken real and equal, and relate \(\kappa\) to the propagation constants of the coupled pair.

**(b)** Write (1) as \(v'=Mv\) with \(v=(a,b)^T\). Find \(\exp(Mz)\) for \(g\neq\kappa\), and for \(g=\kappa\). How many independent eigenvectors has \(M\) in the second case?

**(c)** Unit power enters the amplifying guide at \(z=0\), with \(g=\kappa\). Find \(P(z)\) and the distance beyond which its highest power of \(z\) exceeds the other terms together. Use the power balance to explain the type of growth.

**(d)** Still at \(g=\kappa\), find \(P(z)\) for arbitrary \(a_0,b_0\). Discuss launch into the absorbing guide, and find any input whose power stays constant.

**(e)** For the launch of part (c), find \(P(z)\) on either side of \(g=\kappa\). Over what distance does the result of (c) remain a good approximation?

**(f)** At \(g=\kappa\), let the propagation constants become \(\beta+\delta\) in the amplifying guide and \(\beta-\delta\) in the absorbing one. Find the long-distance growth rate for \(0<\delta\ll\kappa\).

**(g)** Take \(\kappa=g=10\ \mathrm{cm^{-1}}\), a length of 2 mm, a wavelength of 1550 nm and an input of 10 µW. Evaluate the output and assess the model for a semiconductor device.

## Model answers

### (a) The coupling coefficient

Without gain or loss, write \(a'=i\kappa_{12}b\) and \(b'=i\kappa_{21}a\). Identical guides have equal self-terms, which are absorbed into \(\beta\). Then

\[
\frac{dP}{dz}=2\,\mathrm{Re}\left(a^*a'+b^*b'\right)
=2\,\mathrm{Re}\left(i\kappa_{12}a^*b+i\kappa_{21}b^*a\right).
\]

A number and its complex conjugate have the same real part, so the second term may be replaced by \(-i\kappa_{21}^*a^*b\). This gives

\[
\frac{dP}{dz}=2\,\mathrm{Re}\left[i(\kappa_{12}-\kappa_{21}^*)a^*b\right].
\]

Power must be conserved for every \(a^*b\), hence \(\kappa_{12}=\kappa_{21}^*\). If \(\kappa_{12}=\kappa e^{i\theta}\), the new amplitude \(\tilde b=e^{i\theta}b\) obeys \(\tilde b'=i\kappa a\), while \(a'=i\kappa\tilde b\). The phase has disappeared, and \(\kappa\) is real and positive.

For \(b=\pm a\), both equations reduce to \(a'=\pm i\kappa a\). These two supermodes have propagation constants \(\beta\pm\kappa\), so \(\kappa\) is half their splitting. Gain and loss add \(+g\) and \(-g\) to the two self-terms. An isolated amplifying guide has \(|a|^2\propto e^{2gz}\), so its power gain coefficient is \(2g\).

### (b) The transfer matrix

The matrix and its square are

\[
M=\begin{pmatrix} g&i\kappa\\ i\kappa&-g\end{pmatrix},\qquad
M^2=\begin{pmatrix} g^2-\kappa^2& i\kappa g-i\kappa g\\ i\kappa g-i\kappa g&g^2-\kappa^2\end{pmatrix}=\mu^2 I,
\]

with \(\mu^2=g^2-\kappa^2\). Therefore \(M^{2m}=\mu^{2m}I\) and \(M^{2m+1}=\mu^{2m}M\). Separating even and odd terms of the exponential series gives

\[
e^{Mz}=I\sum_{m=0}^{\infty}\frac{(\mu z)^{2m}}{(2m)!}
+\frac{M}{\mu}\sum_{m=0}^{\infty}\frac{(\mu z)^{2m+1}}{(2m+1)!}
=I\cosh\mu z+M\,\frac{\sinh\mu z}{\mu}. \tag{2}
\]

At \(g=\kappa\), \(M^2=0\) although \(M\neq0\). Every term after the linear one vanishes:

\[
e^{Mz}=I+Mz. \tag{3}
\]

If \(Mv=\lambda v\), then \(0=M^2v=\lambda^2v\), so \(\lambda=0\). The condition \(Mv=0\) reads \(\kappa(a+ib)=0\), or \(b=ia\). Apart from its scale there is one eigenvector, \((1,i)^T\). Two eigenvalues and their eigenvectors have merged, which defines an exceptional point. Since the eigenvectors no longer span the space of inputs, a general solution cannot be a sum of exponentials; the missing solution supplies the factor \(z\) in (3).

### (c) Launch into the amplifying guide

Applying (3) to \((1,0)^T\) gives

\[
a(z)=1+\kappa z,\qquad b(z)=i\kappa z. \tag{4}
\]

The total power is

\[
P(z)=(1+\kappa z)^2+(\kappa z)^2=1+2\kappa z+2\kappa^2z^2. \tag{5}
\]

This is a polynomial of degree two. Its growth is quadratic at large distance, but linear at first: for \(\kappa z\ll1\), \(P\simeq1+2\kappa z\), the initial rise of an isolated amplifier. With \(x=\kappa z\), the square term exceeds the other two together when

\[
2x^2>1+2x\quad\Longrightarrow\quad x>\frac{1+\sqrt3}{2}\simeq1.366 .
\]

To see why the growth is not exponential, form the power balance from (1). The coupling terms cancel as in part (a), leaving

\[
\frac{dP}{dz}=2\kappa\left(|a|^2-|b|^2\right).
\]

From (4), \(|a|^2-|b|^2=(1+\kappa z)^2-(\kappa z)^2=1+2\kappa z\). At large \(\kappa z\), both guide powers grow as \(z^2\), but the absorber removes almost as much as the amplifier supplies, and the difference grows only as \(z\). The fractional growth rate is

\[
\frac{1}{P}\frac{dP}{dz}=\frac{2\kappa(1+2\kappa z)}{1+2\kappa z+2\kappa^2z^2}\longrightarrow\frac{2}{z}
\qquad(\kappa z\gg1).
\]

Exponential growth would require this rate to approach a positive constant. Here it falls to zero.

### (d) Other inputs

For \(v_0=(a_0,b_0)^T\),

\[
Mv_0=\kappa\begin{pmatrix}a_0+ib_0\\ ia_0-b_0\end{pmatrix}
=\kappa(a_0+ib_0)\begin{pmatrix}1\\ i\end{pmatrix}.
\]

The power of \(v_0+zMv_0\) is \(|v_0|^2+2z\,\mathrm{Re}(v_0^\dagger Mv_0)+z^2|Mv_0|^2\). In the middle term,

\[
v_0^\dagger Mv_0=\kappa\left[|a_0|^2-|b_0|^2+i(a_0^*b_0+b_0^*a_0)\right].
\]

The sum in round brackets is real, so its contribution is imaginary and drops out. The vector \((1,i)^T\) has squared length 2. Hence

\[
P=|a_0|^2+|b_0|^2+2\kappa z\left(|a_0|^2-|b_0|^2\right)+2\kappa^2z^2|a_0+ib_0|^2. \tag{6}
\]

For unit power in the absorbing guide,

\[
P=1-2\kappa z+2\kappa^2z^2=\tfrac12+2\left(\kappa z-\tfrac12\right)^2 .
\]

The power first falls to one half, at \(\kappa z=1/2\), and then grows with the same quadratic coefficient as before.

For constant power, the quadratic coefficient must vanish, which requires \(b_0=ia_0\). The two guide powers are then equal, so the linear term vanishes too. This input is the eigenvector: amplification and absorption balance at every \(z\).

### (e) Either side of the exceptional point

For \(g<\kappa\), put \(\mu=i\Omega\), with \(\Omega=\sqrt{\kappa^2-g^2}\). Equation (2) gives

\[
a=\cos\Omega z+\frac g\Omega\sin\Omega z,\qquad
b=\frac{i\kappa}{\Omega}\sin\Omega z .
\]

Adding the squared magnitudes, and using \(\cos^2\Omega z=1-\sin^2\Omega z\), gives

\[
P=1+\frac{2g}{\Omega}\sin\Omega z\cos\Omega z
+\frac{g^2+\kappa^2-\Omega^2}{\Omega^2}\sin^2\Omega z .
\]

The last numerator is \(2g^2\). Double-angle formulas then give

\[
P=1+\frac g\Omega\sin2\Omega z+\frac{g^2}{\Omega^2}\left(1-\cos2\Omega z\right). \tag{7}
\]

The power is periodic with period \(\pi/\Omega\). The oscillating part has amplitude \((g/\Omega)\sqrt{1+g^2/\Omega^2}=g\kappa/\Omega^2\), so

\[
P_{\max}=1+\frac{g^2}{\Omega^2}+\frac{g\kappa}{\Omega^2}
=\frac{\kappa(\kappa+g)}{(\kappa-g)(\kappa+g)}=\frac{\kappa}{\kappa-g}.
\]

For \(g>\kappa\), replacing \(\Omega\) by \(-i\mu\) in (7) gives

\[
P=1+\frac g\mu\sinh2\mu z+\frac{g^2}{\mu^2}\left(\cosh2\mu z-1\right),
\]

which grows as \(e^{2\mu z}\) at large \(z\). As \(\mu\) or \(\Omega\) tends to zero at fixed \(z\), both expressions tend to \(1+2gz+2g^2z^2\), in agreement with (5). With \(g\) written in place of \(\kappa\), the result of (c) is therefore a good approximation when

\[
|g^2-\kappa^2|\,z^2\ll1 .
\]

Keeping \(\kappa\) in (5) adds a further error, since the coefficients of the polynomial depend on the actual gain. Its relative size is small at all these distances if \(|g-\kappa|\ll\kappa\). The closer the gain is to \(\kappa\), the longer the quadratic law lasts. It continues without limit, within this linear model, at the exceptional point itself.

### (f) Unequal propagation constants

The diagonal elements of \(M\) become \(\pm(\kappa+i\delta)\). The multiplication in part (b) still applies with \(g\) replaced by \(\kappa+i\delta\):

\[
\mu^2=(\kappa+i\delta)^2-\kappa^2=2i\kappa\delta-\delta^2\simeq2i\kappa\delta .
\]

Since \((1+i)^2=2i\), \(\mu\simeq(1+i)\sqrt{\kappa\delta}\). At long distance the amplitude grows at the rate \(\sqrt{\kappa\delta}\) and the power at \(2\sqrt{\kappa\delta}\). Exponential growth has returned, and its rate varies as the square root of the disturbance.

Over a short device the effect is weaker than this suggests. Let \(D=\mathrm{diag}(1,-1)\). Direct substitution shows \(M(-\delta)=D\,M(\delta)^*D\). For the launch \((1,0)^T\), reversing \(\delta\) therefore conjugates the amplitudes and reverses the sign of \(b\), leaving \(P\) unchanged. At fixed \(z\), \(P\) is an even function of \(\delta\), so its change begins at order \(\delta^2\).

### (g) A 2 mm device

Here \(\kappa z=10\ \mathrm{cm^{-1}}\times0.2\ \mathrm{cm}=2\). Equation (4) gives guide powers of \(3^2=9\) and \(2^2=4\) times the input, so

\[
P=9+4=13,\qquad 13\times10\ \text{µW}=130\ \text{µW},
\]

a gain of 11.1 dB. An isolated amplifier with the same \(g\) would give \(e^4\simeq54.6\), or 17.4 dB.

The square term dominates beyond \(1.366/\kappa=1.37\) mm, so the device ends soon after this crossover. The local exponent at its output is

\[
\frac{d\ln P}{d\ln z}=\frac{2x+4x^2}{1+2x+2x^2}=\frac{20}{13}\simeq1.54 ,
\]

still short of 2. A measurement over this length should be compared with the full polynomial, not with a pure \(z^2\) law.

With \(\kappa\) fixed and gain and loss changed together, the linear model gives these total powers relative to the input:

| \(g/\kappa\) | 2 mm | 20 mm |
|---|---:|---:|
| 0.9 | 8.03 | 2.56 |
| 1.0 | 13.0 | 841 |
| 1.1 | 21.0 | \(3.7\times10^8\) |

At 2 mm the three cases differ moderately; at 20 mm they are bounded, quadratic and exponential. The last entry would mean kilowatts from a 10 µW input. The 20 mm column illustrates the linear equations and is no device prediction.

**The coupled-mode approximation.** A scalar Helmholtz calculation for two slabs tests equation (1). The core and cladding indices are 3.25 and 3.17, and each core is 1.0 µm wide. A gap of 1.875 µm makes half the supermode splitting equal to \(\kappa\). Imaginary permittivities of magnitude \(1.94\times10^{-3}\), opposite in the two cores, supply the gain and loss. Launching the isolated-guide mode gives total powers of about 5.0 at 1 mm and 13.0 to 13.1 at 2 mm, within 1% of 5 and 13 from (5). The last digit depends on rounding: the rounded gap and permittivity quoted here give 13.1, and the exceptional point of the slab pair lies at an imaginary permittivity of \(1.937\times10^{-3}\). The calculation omits vector fields, the third dimension and reflections.

**Comparison with a real device.** The numbers are in the regime of InGaAsP/InP guides near 1550 nm, one pumped electrically and the other loaded with an absorbing metal. The indices above are effective values for the guide as a whole; the amplifying material itself has a higher index than 3.25. They and the following device parameters are rough typical values.

- *Saturation.* Assume an internal power loss of \(5\ \mathrm{cm^{-1}}\), hence a modal gain of \(20+5=25\ \mathrm{cm^{-1}}\), and a saturation power of 10 mW. Gain saturation lowers the output ratio from 13 to 12.7 at 10 µW input; the index change that accompanies it, taken with an index-gain factor of 3, makes no visible difference there. At 1 mW input saturation alone would give 4.7. The index change detunes the guides and raises this to 5.3. Either way the quadratic law has failed.
- *Pumping.* The same factor gives a static shift of magnitude \(\tfrac12\times3\times25=37.5\ \mathrm{cm^{-1}}\) in the pumped guide's propagation constant, measured from its value at transparency. This exceeds \(\kappa\), so equation (1) applies only if the shift is compensated. All results here assume this compensation, and also that of any shift caused by the absorbing metal.
- *Temperature.* For an index coefficient of \(2\times10^{-4}\ \mathrm{K^{-1}}\) and a 0.1 K difference between guides, \(\delta=0.405\ \mathrm{cm^{-1}}\). The amplitude growth rate is \(1.99\ \mathrm{cm^{-1}}\), close to the estimate \(\sqrt{\kappa\delta}=2.01\ \mathrm{cm^{-1}}\). Yet the 2 mm output ratio changes only to 13.02, consistent with the even dependence found in (f). The change grows roughly as \(\delta^2\): a difference of 0.5 K gives 13.6 and 1 K gives 15.2. A width mismatch acts in the same way. In the slab model, 5 nm gives \(\delta=3.3\ \mathrm{cm^{-1}}\) and a ratio of 14.5, and 10 nm gives \(\delta=6.6\ \mathrm{cm^{-1}}\) and 18.5.
- *Gain error.* Raising \(g\) by 1% in the amplifying guide alone gives 13.6, an increase of 4.5% relative to 13.
- *Noise and reflections.* With an inversion factor of 2, spontaneous emission in one polarisation and a 1 nm band adds about 0.9 µW to the 130 µW signal. Without a filter, a flat 40 nm band would add about 36 µW. Interference from round trips between facets of reflectivity \(10^{-3}\) changes the power arriving at the output facet by at most about 0.5% if each facet reflects both guides with the same amplitude and phase. One facet tilted by 1° raises this to about 1.1%, and the worst relative phases between the guides to about 3.7%; the transmission loss of about 0.1% at each facet is not included.

For the 10 µW input, and with the pump-induced shift compensated, a 1% gain error changes the output more than saturation, filtered noise or reflections do. This ranking assumes a narrow filter and guides matched to about 0.1 K and 1 nm. A temperature difference of 0.5 K matters as much as the gain error, and a width mismatch of 5 nm matters more. At 1 mW, saturation is far larger. Saturation also limits the length: even for the 10 µW input, equation (4) would bring the amplifying guide to 10 mW at 30.6 mm, and the linear model fails well before that distance: the saturated output lies 11% below (5) at 4 mm and 27% below at 6 mm. The numerical output lists the remaining intermediate values.

## Computed results

```
coupling = amplitude gain: 10.0 1/cm
isolated-guide power gain: 20.0 1/cm
length: 2.0 mm; kappa*length: 2.00
input power: 10.0 uW; wavelength: 1550 nm
z (mm) | gain guide | loss guide | total | isolated amplifier (all / input)
0.0 | 1.000 | 0.000 | 1.000 | 1.000
0.5 | 2.250 | 0.250 | 2.500 | 2.718
1.0 | 4.000 | 1.000 | 5.000 | 7.389
1.5 | 6.250 | 2.250 | 8.500 | 20.086
2.0 | 9.000 | 4.000 | 13.000 | 54.598
total output: 130.0 uW, gain 11.14 dB
isolated amplifier output: 546.0 uW, gain 17.37 dB
square term dominates beyond: 1.366 mm
local exponent dlnP/dlnz at output: 1.538
power ratio, kappa*z from 200 to 400: 3.990
absorber launch: minimum total 0.500 at 0.50 mm
total / input at 2 mm and 20 mm, by gain/coupling:
  0.9: 8.030, 2.558
  1.0: 13.000, 841
  1.1: 21.026, 3.728e+08
ratio 0.9: period 7.21 mm, maximum 10.00
ratio 1.1: power growth rate 9.165 1/cm
slab indices: core 3.25, cladding 3.17; core width 1.0 um
slab gap for this coupling: 1.875 um
slab effective index: 3.2194; confinement 0.820; mode overlap 0.0172
slab imaginary permittivity: 1.938e-03
slab total / input at 1 mm, 2 mm: 5.001, 13.007
internal loss: 5.0 1/cm; modal gain: 25.0 1/cm
saturation power: 10.0 mW; index-gain factor: 3.0
saturated total / input, 10 uW in: 12.714
saturated total / input, 1 mW in: 5.265
gain guide reaches saturation power at: 30.6 mm
pump-induced shift to be trimmed: 37.5 1/cm
thermo-optic coefficient: 2.0e-04 1/K; difference: 0.1 K
thermal half-detuning: 0.405 1/cm; amplitude growth rate: 1.993 1/cm; sqrt estimate: 2.013 1/cm
total / input with thermal detuning: 13.023
total / input with amplifier gain 1% high: 13.586
inversion factor: 2.0; 1 nm band: 124.8 GHz
spontaneous emission at output in 1 nm: 0.906 uW
facet reflectivity: 1.0e-03; largest power change: 0.51 %
```
